**Pendulum threshold for a superlattice miniband in crossed fields**

An electron starting at rest at the miniband bottom crosses the zone edge only if $F>F_c=2B\sqrt{2t/m}$, where $F$ is the electric field along the growth axis, $B$ the in-plane magnetic field, $t$ the hopping energy and $m$ the in-plane mass. The program integrates the full vector equations of motion, with velocities differentiated from the band energy, and asserts that the threshold found by bisection agrees with the formula to 2 parts in 100,000. It makes the same assertion for a strongly non-cosine band, where the total width sets the threshold. Further assertions cover the motion at threshold, the periods, excursions and drifts at 0.8 and 1.25 $F_c$, the strong-field excursion, and the criterion for 24 random starting points. Wave packets on a nearly classical tight-binding chain are asserted to turn back below the threshold and to wind through the zone above it. For the GaAs/AlGaAs-like example at 3 T the output gives $F_c=13.7$ kV/cm. It also shows that quantum spread, temperature and scattering blur this threshold considerably, while loss to higher minibands is small. Using the computed miniband width instead of $4t$ raises the threshold by only about 1%, although band shape has a larger effect on the periods and the quantum spread. The printed nonparabolic shift of $-1.2$% counts only the in-plane kinetic energy. The energy of the growth-axis motion, which the program leaves out of the in-plane mass, lowers the threshold by roughly a further 4.5% at fixed $t$.

## Numerical check

```python
"""
Crossed-field motion in a superlattice miniband.
Result under test: an electron starting with k = 0 in the band
    E = 2 t (1 - cos(kz d)) + hbar^2 (kx^2 + ky^2) / (2 m)
with electric force e F along z and magnetic field B along y obeys a pendulum
equation for phi = kz d, and crosses the zone edge phi = pi only if
    F > Fc = 2 B sqrt(2 t / m).
t: hopping energy, d: period, m: in-plane mass, omega0: pendulum frequency.
Internal units: meV, nm, ps; eF is in meV/nm and eB in meV ps/nm^2.
"""
import cmath
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import ellipk

HBAR = const.hbar / const.e * 1e15
ELECTRON_MASS = const.m_e / const.e * 1e9
BOLTZMANN = const.k / const.e * 1e3
KV_CM = 10.0                      # 1 meV/nm of force corresponds to 10 kV/cm

# ---------------- inputs of the worked example ----------------
well, barrier, offset = 6.5, 2.0, 250.0
mass_ratio, b_tesla = 0.067, 3.0
tau, phonon, density_cm3 = 0.3, 36.0, 1e16
alpha = 0.6e-3                    # in-plane nonparabolicity, 1/meV
d = well + barrier
m = mass_ratio * ELECTRON_MASS
eB = 1e-3 * b_tesla

# ---------------- miniband from plane waves ----------------
waves = np.arange(-20, 21)
potential = offset * barrier / d * np.sinc(
    (waves[:, None] - waves[None, :]) * barrier / d)


def bloch_hamiltonian(phase):
    kinetic = HBAR**2 * ((phase + 2 * np.pi * waves) / d)**2 / (2 * m)
    return potential + np.diag(kinetic)


phases = 2 * np.pi * np.arange(64) / 64
bands = np.array([np.linalg.eigvalsh(bloch_hamiltonian(p))[:2] for p in phases])
harmonics = [-np.mean(bands[:, 0] * np.cos(n * phases)) for n in (1, 2, 3)]
t = harmonics[0]
width = bands[32, 0] - bands[0, 0]
gap = bands[:, 1].min() - bands[:, 0].max()

# Independent check: matching of wave functions at the interfaces.
for phase in (0.7, 2.1):
    level = np.linalg.eigvalsh(bloch_hamiltonian(phase))[0]
    q = np.sqrt(2 * m * level) / HBAR
    kap = np.sqrt(2 * m * (offset - level)) / HBAR
    matched = (np.cos(q * well) * np.cosh(kap * barrier)
               + (kap**2 - q**2) / (2 * q * kap)
               * np.sin(q * well) * np.sinh(kap * barrier))
    assert abs(matched - np.cos(phase)) < 1e-3

# ---------------- formulas under test ----------------
omega0 = eB * d / HBAR * np.sqrt(2 * t / m)
critical = 2 * eB * np.sqrt(2 * t / m)


def period_formula(force):
    if force < critical:
        return 4 * ellipk((force / critical)**2) / omega0
    return 4 * ellipk((critical / force)**2) * HBAR / (force * d)


def excursion_formula(force):
    if force < critical:
        return 2 * m * force / eB**2
    return m / eB**2 * (force - np.sqrt(force**2 - critical**2))


def drift_formula(force):
    if force < critical:
        return force / eB
    return force / eB * (1 - np.pi / (2 * ellipk((critical / force)**2)))


# ---------------- direct integration of the vector equations ----------------
def band_energy(kx, ky, kz, hops):
    lattice = sum(-2 * h * cmath.cos((n + 1) * kz * d)
                  for n, h in enumerate(hops))
    return lattice + HBAR**2 * (kx * kx + ky * ky) / (2 * m)


def equations(state, force, hops):
    kx, ky, kz = state[:3]
    step = 1e-20                  # complex-step derivative of the energy
    vx = band_energy(kx + 1j * step, ky, kz, hops).imag / step / HBAR
    vy = band_energy(kx, ky + 1j * step, kz, hops).imag / step / HBAR
    vz = band_energy(kx, ky, kz + 1j * step, hops).imag / step / HBAR
    electric = (0.0, 0.0, -force)          # e times the electric field
    magnetic = (0.0, eB, 0.0)              # e times the magnetic field
    cross = (vy * magnetic[2] - vz * magnetic[1],
             vz * magnetic[0] - vx * magnetic[2],
             vx * magnetic[1] - vy * magnetic[0])
    push = [-(electric[i] + cross[i]) / HBAR for i in range(3)]
    return push + [vx, vy, vz]


def follow(force, duration, hops=None, start=(0.0, 0.0, 0.0), events=None):
    hops = [t] if hops is None else hops
    return solve_ivp(lambda time, s: equations(s, force, hops),
                     (0, duration), list(start) + [0.0, 0.0, 0.0],
                     method="DOP853", rtol=1e-10, atol=1e-12, events=events)


def edge_event(time, state):
    return state[2] * d - np.pi


edge_event.terminal = True


def reaches_edge(force, hops):
    def turning(time, state):
        return equations(state, force, hops)[2]
    turning.terminal = True
    turning.direction = -1
    run = follow(force, 40 / omega0, hops, events=[edge_event, turning])
    return len(run.t_events[0]) > 0


def threshold_by_bisection(hops):
    low, high = 0.3 * critical, 3 * critical
    assert not reaches_edge(low, hops) and reaches_edge(high, hops)
    for _ in range(20):
        middle = 0.5 * (low + high)
        if reaches_edge(middle, hops):
            high = middle
        else:
            low = middle
    return 0.5 * (low + high)


numerical_critical = threshold_by_bisection([t])
assert abs(numerical_critical / critical - 1) < 2e-5

# A strongly non-cosine band: only its total width should matter.
odd_band = [t, -0.12 * t, 0.05 * t]
odd_width = (band_energy(0, 0, np.pi / d, odd_band)
             - band_energy(0, 0, 0, odd_band)).real
assert abs(threshold_by_bisection(odd_band)
           / (eB * np.sqrt(2 * odd_width / m)) - 1) < 2e-5

# Motion exactly at threshold.
run = follow(critical, 3 / omega0)
separatrix = 4 * np.arctan(np.exp(3.0)) - np.pi
assert abs(run.y[2, -1] * d - separatrix) < 1e-6

# Periods, excursions and drifts on both sides of the threshold.
cases = {}
for ratio in (0.8, 1.25):
    force = ratio * critical
    period = period_formula(force)

    def half_turn(time, state, above=ratio > 1):
        return state[2] * d - (np.pi if above else 0.0)
    half_turn.direction = 1 if ratio > 1 else -1
    half_turn.terminal = True
    half = follow(force, period, events=half_turn)
    assert abs(2 * half.t_events[0][0] / period - 1) < 1e-6
    reach = half.y_events[0][0][5]
    assert abs(reach / excursion_formula(force) - 1) < 1e-6
    full = follow(force, period)
    assert abs(full.y[2, -1] * d - (2 * np.pi if ratio > 1 else 0)) < 1e-5
    assert abs(full.y[5, -1]) < 1e-4 * reach
    drift = full.y[3, -1] / period
    assert abs(drift / drift_formula(force) - 1) < 1e-5
    cases[ratio] = (force, period, reach, drift)

# For a very strong force the excursion approaches bandwidth / force.
strong = follow(20 * critical, 1 / omega0, events=edge_event)
assert abs(strong.y_events[0][0][5] * 20 * critical / (4 * t) - 1) < 2e-3

# Arbitrary starting points: criterion against integrated trajectories.
rng = np.random.default_rng(4)
outcomes = []
while len(outcomes) < 24:
    force = rng.uniform(0, 1.5) * critical
    vx0 = rng.uniform(-1, 1) * critical / eB
    phi0 = rng.uniform(-np.pi, np.pi)
    excess = ((force - eB * vx0) / critical)**2 - np.cos(phi0 / 2)**2
    if abs(excess) < 0.01:        # too slow near the separatrix to classify
        continue
    run = follow(force, 15 / omega0, start=(m * vx0 / HBAR, 0.0, phi0 / d))
    winds = np.max(np.abs(run.y[2] * d - phi0)) > 2 * np.pi
    assert winds == (excess > 0)
    outcomes.append(winds)
assert any(outcomes) and not all(outcomes)


# ---------------- quantum chain in Landau gauge ----------------
def quantum_chain(hop, curvature, tilt, sites):
    matrix = np.diag(0.5 * curvature * sites**2 - tilt * sites)
    matrix += -hop * (np.eye(len(sites), k=1) + np.eye(len(sites), k=-1))
    return np.linalg.eigh(matrix)


def packet(sites, planck):
    psi = np.exp(-sites**2 * planck / 2)
    return psi / np.linalg.norm(psi)


# Nearly classical chain: hbar = 1, 2*hop = 1, frequency = planck.
planck = 0.01
sites = np.arange(-100, 481).astype(float)
for ratio in (0.8, 1.25):
    tilt = 2 * planck * ratio
    levels, vectors = quantum_chain(0.5, planck**2, tilt, sites)
    if ratio < 1:
        period = 4 * ellipk(ratio**2) / planck
        classical_reach = 2 * tilt / planck**2
        times = np.linspace(0, 0.75 * period, 401)
    else:
        period = 4 * ellipk(ratio**-2) / tilt
        classical_reach = (tilt - np.sqrt(tilt**2 - 4 * planck**2)) / planck**2
        times = np.linspace(0, period, 401)
    amplitudes = vectors.T @ packet(sites, planck)
    psi = vectors @ (np.exp(-1j * np.outer(levels, times))
                     * amplitudes[:, None])
    mean_site = sites @ np.abs(psi)**2
    phase = np.unwrap(np.angle(np.sum(psi[:-1].conj() * psi[1:], axis=0)))
    assert abs(mean_site.max() / classical_reach - 1) < 0.04
    if ratio < 1:
        assert phase.max() < np.pi
    else:
        assert abs(phase[-1] - 2 * np.pi) < 0.4

# ---------------- sizes of neglected effects in the example ----------------
curvature = eB**2 * d**2 / m
planck_example = np.sqrt(curvature / (2 * t))
sites = np.arange(-60, 91).astype(float)
quantum_weight = {}
for ratio in cases:
    tilt = ratio * critical * d
    levels, vectors = quantum_chain(t, curvature, tilt, sites)
    weights = (vectors.T @ packet(sites, planck_example))**2
    pendulum_energy = levels + tilt**2 / (2 * curvature)
    quantum_weight[ratio] = weights[pendulum_energy > 2 * t].sum()


def thermal_fraction(temperature, force):
    kt = BOLTZMANN * temperature
    phi = (np.arange(400) + 0.5) * 2 * np.pi / 400 - np.pi
    speed = np.linspace(-6, 6, 2001) * np.sqrt(kt / m)
    weight = np.outer(np.exp(-2 * t * (1 - np.cos(phi)) / kt),
                      np.exp(-m * speed**2 / (2 * kt)))
    passes = (np.abs(force - eB * speed)[None, :]
              > critical * np.abs(np.cos(phi / 2))[:, None])
    return np.sum(weight * passes) / np.sum(weight)


def bottom_occupation(temperature):
    kt = BOLTZMANN * temperature
    band_average = np.mean(np.exp(-2 * t * (1 - np.cos(phases)) / kt))
    sheet = density_cm3 * 1e-21 * d
    return sheet * np.pi * HBAR**2 / (m * kt * band_average)


# Excitation out of the lowest miniband during one sweep at full force.
force_high = cases[1.25][0]
steps = 1500
time_step = 2 * np.pi * HBAR / (force_high * d) / steps
state = np.linalg.eigh(bloch_hamiltonian(0.0))[1][:, 0].astype(complex)
for j in range(steps):
    e, u = np.linalg.eigh(bloch_hamiltonian(2 * np.pi * (j + 0.5) / steps))
    state = u @ (np.exp(-1j * e * time_step / HBAR) * (u.T @ state))
assert abs(np.linalg.norm(state) - 1) < 1e-9
final = np.linalg.eigh(bloch_hamiltonian(2 * np.pi))[1][:, 0]
band_loss = 1 - abs(final @ state)**2
assert band_loss < 0.02


# Threshold with in-plane kinetic energy T(1 + alpha T) = p^2 / 2m.
def energy_margin(drift_speed):
    p = np.linspace(0, 3 * m * drift_speed, 40001)
    kinetic = (np.sqrt(1 + 4 * alpha * p**2 / (2 * m)) - 1) / (2 * alpha)
    return np.max(drift_speed * p - kinetic) - 4 * t


speed_limit = critical / eB
bent = brentq(energy_margin, 0.7 * speed_limit, 1.2 * speed_limit)
nonparabolic_shift = bent / speed_limit - 1
assert abs(nonparabolic_shift / (-2 * alpha * t) - 1) < 0.2

width_critical = eB * np.sqrt(2 * width / m)
half_time = cases[1.25][1] / 2
edge_gain = force_high * cases[1.25][2]

# ---------------- printed numbers ----------------
print(f"well, barrier, period: {well:.1f}, {barrier:.1f}, {d:.1f} nm")
print(f"band offset (rough input): {offset:.0f} meV")
print(f"mass: {mass_ratio:.3f} electron masses")
print(f"magnetic field: {b_tesla:.1f} T")
print(f"hopping t: {t:.3f} meV")
print(f"second, third harmonic: {harmonics[1]:.3f}, {harmonics[2]:.3f} meV")
print(f"cosine-band width 4t: {4 * t:.2f} meV")
print(f"computed miniband width: {width:.2f} meV")
print(f"gap to second miniband: {gap:.1f} meV")
print(f"pendulum frequency omega0: {omega0:.3f} rad/ps")
print(f"pendulum quantum hbar*omega0: {HBAR * omega0:.3f} meV")
print(f"threshold Fc, formula: {critical * KV_CM:.4f} kV/cm")
print(f"threshold Fc, trajectories: {numerical_critical * KV_CM:.4f} kV/cm")
print(f"threshold Fc, converted: {critical * KV_CM / 1000:.5f} MV/cm")
print(f"threshold Fc/B: {speed_limit:.1f} nm/ps")
print(f"threshold from computed width: {width_critical * KV_CM:.4f} kV/cm")
for ratio, (force, period, reach, drift) in cases.items():
    print(f"F/Fc = {ratio}: field {force * KV_CM:.3f} kV/cm")
    print(f"  period: {period:.4f} ps")
    print(f"  largest excursion along z: {reach:.2f} nm")
    print(f"  in-plane drift: {drift:.1f} nm/ps")
    print(f"  F/B: {force / eB:.1f} nm/ps")
    print(f"  quantum weight above separatrix: {quantum_weight[ratio]:.3f}")
    for temp in (77, 300):
        print(f"  thermal fraction traversing, {temp} K: "
              f"{thermal_fraction(temp, force):.3f}")
print(f"chain curvature C: {curvature:.3f} meV")
print(f"effective Planck constant h: {planck_example:.3f}")
print(f"time to zone edge at 1.25 Fc: {half_time:.4f} ps")
print(f"scattering time (rough input): {tau:.1f} ps")
print(f"survival to zone edge: {np.exp(-half_time / tau):.3f}")
print(f"survival through full zone: {np.exp(-2 * half_time / tau):.3f}")
print(f"energy gained at zone edge, 1.25 Fc: {edge_gain:.1f} meV")
print(f"optical phonon (rough input): {phonon:.0f} meV")
print(f"loss from lowest miniband per sweep: {band_loss:.2e}")
print(f"nonparabolicity (rough input): {alpha * 1000:.1f} per eV")
print(f"nonparabolic threshold shift, in-plane energy only: {100 * nonparabolic_shift:.2f} %")
print(f"carrier density (input): {density_cm3:.0e} cm^-3")
for temp in (77, 300):
    print(f"band-bottom occupation, {temp} K: {bottom_occupation(temp):.4f}")
print("all good")
```

Output:

```
well, barrier, period: 6.5, 2.0, 8.5 nm
band offset (rough input): 250 meV
mass: 0.067 electron masses
magnetic field: 3.0 T
hopping t: 9.900 meV
second, third harmonic: -1.220, 0.249 meV
cosine-band width 4t: 39.60 meV
computed miniband width: 40.67 meV
gap to second miniband: 91.7 meV
pendulum frequency omega0: 8.833 rad/ps
pendulum quantum hbar*omega0: 5.814 meV
threshold Fc, formula: 13.6793 kV/cm
threshold Fc, trajectories: 13.6794 kV/cm
threshold Fc, converted: 0.01368 MV/cm
threshold Fc/B: 456.0 nm/ps
threshold from computed width: 13.8630 kV/cm
F/Fc = 0.8: field 10.943 kV/cm
  period: 0.9036 ps
  largest excursion along z: 92.64 nm
  in-plane drift: 364.8 nm/ps
  F/B: 364.8 nm/ps
  quantum weight above separatrix: 0.213
  thermal fraction traversing, 77 K: 0.308
  thermal fraction traversing, 300 K: 0.511
F/Fc = 1.25: field 17.099 kV/cm
  period: 0.3614 ps
  largest excursion along z: 28.95 nm
  in-plane drift: 121.3 nm/ps
  F/B: 570.0 nm/ps
  quantum weight above separatrix: 0.934
  thermal fraction traversing, 77 K: 0.844
  thermal fraction traversing, 300 K: 0.772
chain curvature C: 1.707 meV
effective Planck constant h: 0.294
time to zone edge at 1.25 Fc: 0.1807 ps
scattering time (rough input): 0.3 ps
survival to zone edge: 0.547
survival through full zone: 0.300
energy gained at zone edge, 1.25 Fc: 49.5 meV
optical phonon (rough input): 36 meV
loss from lowest miniband per sweep: 2.64e-04
nonparabolicity (rough input): 0.6 per eV
nonparabolic threshold shift, in-plane energy only: -1.20 %
carrier density (input): 1e+16 cm^-3
band-bottom occupation, 77 K: 0.1878
band-bottom occupation, 300 K: 0.0219
all good
```
